\section*{The Spurious Field of a Polar Monolayer in a Periodic Cell}

\section{Problem}

A polar monolayer has different electrostatic potentials in the vacuum on its two sides. When isolated, its vacuum-level step is $S_0=0.24$ V. In a calculation with periodic boundary conditions the layer is repeated along its normal $z$ with period $L=20$ \AA\ $=2.0$ nm. There is no applied field and no dipole correction.

\begin{enumerate}
\item Find the field in the vacuum when the charge density of the layer is held rigid. Does it depend on the thickness of the layer?
\item Find the resulting error in the electrostatic energy per area.
\item Repeat both parts for a layer that polarizes, modelled as a slab of thickness $d=0.6$ nm and relative permittivity $\varepsilon=6$.
\item Show how the field can be removed, and when an iterative removal converges.
\end{enumerate}

SI equations are used, with lengths in nm and fields in MV/cm; $1$ V/nm $=10$ MV/cm. The electrostatic potential is $\phi$ and the field is $F=-d\phi/dz$. The potential energy of an electron is $-e\phi$, so it steps the opposite way to $\phi$. The positive $z$ direction is that of the layer's dipole.

\section{First estimate by scaling}

A periodic potential must return to its starting value after one period. The layer raises it by about $S_0$, so something must lower it by the same amount over a length of order $L$. This suggests
\begin{equation}
E\sim\frac{S_0}{L}=\frac{0.24\ \text{V}}{2.0\ \text{nm}}=0.12\ \text{V/nm}=1.2\ \text{MV/cm}.
\end{equation}

The estimate leaves a factor open. If the return took place in the vacuum alone, the length would be $L-d=1.4$ nm and the field 1.7 MV/cm. Dimensional analysis permits any form $E=(S_0/L)\,f(d/L,\varepsilon)$, and the function $f$ has to come from the Poisson equation.

For the energy per area, a field $E$ filling the length $L$ suggests a magnitude
\begin{equation}
\varepsilon_0E^2L\sim\frac{\varepsilon_0S_0^2}{L}\approx1.6\ \text{meV/nm}^2,
\end{equation}
with $\varepsilon_0=0.05526\ e/(\text{V nm})$. Neither the sign nor the numerical factor is settled by this argument.

\section{Exact solution for a rigid layer}

\subsection{The isolated layer}

Let $\rho(z)$ be the charge density of electrons and nuclei averaged over the plane. The lateral second derivatives in the Poisson equation average to zero, because the potential is periodic in the plane. What remains is
\begin{equation}
\frac{d^2\phi}{dz^2}=-\frac{\rho(z)}{\varepsilon_0}.
\label{poisson}
\end{equation}
The layer is neutral, $\int\rho\,dz=0$, and its density is taken to vanish outside an interval. Let $z_1$ and $z_2$ be points in the vacuum below and above it. With no applied field, $d\phi/dz=0$ at $z_1$, and one integration gives
\begin{equation}
\frac{d\phi_{\rm iso}}{dz}=-\frac1{\varepsilon_0}\int_{z_1}^{z}\rho(z')\,dz'.
\end{equation}
By neutrality this vanishes above the layer too, so both vacuum regions are flat. A second integration gives the step,
\begin{align}
S_0&=\phi_{\rm iso}(z_2)-\phi_{\rm iso}(z_1)
=-\frac1{\varepsilon_0}\int_{z_1}^{z_2}dz\int_{z_1}^{z}\rho(z')\,dz'\nonumber\\
&=-\frac1{\varepsilon_0}\int_{z_1}^{z_2}(z_2-z')\rho(z')\,dz'
=\frac1{\varepsilon_0}\int_{z_1}^{z_2} z'\rho(z')\,dz'=\frac{p}{\varepsilon_0}.
\label{step}
\end{align}
The third form follows by exchanging the order of integration: a given $z'$ contributes for all $z$ from $z'$ to $z_2$. The term with $z_2$ then drops out by neutrality. Here $p$ is the dipole per area, and the potential is higher on the side to which it points. For the present layer
\begin{equation}
p=\varepsilon_0S_0=0.05526\times0.24\ e/\text{nm}=0.01326\ e/\text{nm}.
\end{equation}

\subsection{The periodic cell}

Place the cell boundaries $z=0$ and $z=L$ in the vacuum. Inside this cell the periodic and the isolated potential obey eq.~\eqref{poisson} with the same $\rho$. Their difference therefore has zero second derivative and is linear:
\begin{equation}
\phi_{\rm per}(z)=\phi_{\rm iso}(z)-Ez+c .
\label{linear}
\end{equation}
Since $\phi_{\rm iso}$ is flat in the vacuum, $E$ is the vacuum field. The same field is also added inside the layer, on top of the layer's own internal field.

Periodicity fixes its value:
\begin{equation}
0=\phi_{\rm per}(L)-\phi_{\rm per}(0)=S_0-EL
\quad\Longrightarrow\quad E=\frac{S_0}{L}=\frac{p}{\varepsilon_0L}.
\label{rigid}
\end{equation}
The slope is periodic as well, being $-E$ at both ends. The sign is positive, so the spurious field points along the dipole. The numerical value is
\begin{equation}
E=\frac{0.24\ \text{V}}{20\ \text{\AA}}=0.012\ \text{V/\AA}=1.2\ \text{MV/cm}.
\end{equation}

The thickness does not enter. The length in eq.~\eqref{rigid} is the whole period because the added field runs through the layer too. A plane-wave calculation meets the same condition: a Fourier series in $z$ is periodic term by term. Dropping its zero-wave-number term sets the mean potential to zero, which fixes the constant $c$. It is the periodicity of the other terms that sets the mean field to zero.

\subsection{The energy error}

The electrostatic energy per area is $W=\frac12\int\rho\phi\,dz$. With eq.~\eqref{linear},
\begin{align}
W_{\rm per}-W_{\rm iso}&=\frac12\int_0^L\rho(z)\,(-Ez+c)\,dz\nonumber\\
&=-\frac12Ep=-\frac{\varepsilon_0S_0^2}{2L}.
\label{energy}
\end{align}
The constant drops out by neutrality. The factor $\frac12$ is present because the field is proportional to the dipole: building up $p$ costs $dW=-E\,dp=-p\,dp/(\varepsilon_0L)$, whereas a dipole in a given external field would have the energy $-Ep$. The field comes from the periodicity imposed on $\phi$. A finite stack of laterally infinite layers would have flat vacuum regions and a staircase potential. Numerically,
\begin{equation}
-\tfrac12(0.01326\ e/\text{nm})(0.12\ \text{V/nm})=-0.796\ \text{meV/nm}^2 .
\end{equation}

The negative sign may seem odd, since adding a field might be expected to cost energy. The field energy shows what happens. Write $F_{\rm iso}$ for the field of the isolated layer, for which $\int F_{\rm iso}\,dz=-S_0$. Then
\begin{align}
\frac{\varepsilon_0}{2}\int_0^L\left[(F_{\rm iso}+E)^2-F_{\rm iso}^2\right]dz
&=\varepsilon_0E\int_0^LF_{\rm iso}\,dz+\frac{\varepsilon_0}{2}E^2L\nonumber\\
&=-\varepsilon_0ES_0+\tfrac12\varepsilon_0ES_0=-\tfrac12\varepsilon_0ES_0 .
\end{align}
The new field does cost $\frac12\varepsilon_0E^2L$, but on balance it opposes the layer's own field, whose integral is $-S_0$ even where it has both signs locally, and this cross term saves twice as much.

\section{Exact solution for a polarizable slab}

\subsection{Field and step}

A real layer responds to the spurious field. In the slab model, a frozen charge density $\rho_f(z)$, neutral as a whole and lying inside the slab, produces the dipole. The remaining response is linear and local, with permittivity $\varepsilon(z)$ equal to $\varepsilon$ in the slab and 1 outside. The displacement $D=\varepsilon_0\varepsilon(z)F$ obeys $dD/dz=\rho_f$.

For the isolated layer $D$ vanishes in the vacuum; call this solution $D_0(z)$. The step $S_0$ now includes the screening of the frozen charge by the slab:
\begin{equation}
S_0=-\int_0^L\frac{D_0(z)}{\varepsilon_0\varepsilon(z)}\,dz .
\label{screened}
\end{equation}
In the periodic cell $D$ has the same derivative, so it can differ from $D_0$ only by a constant. In the vacuum that constant is $\varepsilon_0E$. Hence
\begin{equation}
F(z)=\frac{D_0(z)}{\varepsilon_0\varepsilon(z)}+\frac{E}{\varepsilon(z)} .
\label{field}
\end{equation}
The integral of $F$ over a period must vanish, which gives
\begin{equation}
0=-S_0+E\int_0^L\frac{dz}{\varepsilon(z)}=-S_0+E(L-\ell),
\end{equation}
where
\begin{equation}
\ell=\int_0^L\left[1-\frac1{\varepsilon(z)}\right]dz=d\left(1-\frac1\varepsilon\right).
\end{equation}
The result is
\begin{equation}
E=\frac{S_0}{L-\ell}.
\label{polar}
\end{equation}

The length $\ell$ measures how much the layer polarizes. To see this, apply eq.~\eqref{rigid} to the total charge, frozen and induced. That derivation used nothing but the Poisson equation, neutrality and periodicity, so $E=S/L$ holds with the step $S$ that belongs to the dipole actually present in the cell. Combining it with eq.~\eqref{polar},
\begin{equation}
S=EL=E(L-\ell)+E\ell=S_0+\ell E .
\label{response}
\end{equation}
The induced dipole per area is thus $\varepsilon_0\ell E$. It is parallel to the original dipole, because the spurious field is. A larger dipole requires a larger field, and eq.~\eqref{polar} is the self-consistent end of this feedback.

For the given slab,
\begin{align}
\ell&=0.6\left(1-\tfrac16\right)\text{nm}=0.50\ \text{nm},\\
E&=\frac{0.24\ \text{V}}{(2.0-0.5)\ \text{nm}}=0.16\ \text{V/nm}=1.6\ \text{MV/cm},\\
S&=0.24\ \text{V}+0.50\times0.16\ \text{V}=0.32\ \text{V}.
\end{align}
The field is 33\% above the rigid value, and the dipole has grown by the same fraction.

\subsection{Energy}

For a linear dielectric, $W=\frac12\int\rho_f\phi\,dz$ is the work of assembling the frozen charge, including the cost of polarizing the medium. Let $\psi=\phi_{\rm per}-\phi_{\rm iso}$. By eq.~\eqref{field}, $d\psi/dz=-E/\varepsilon(z)$. Using $\rho_f=dD_0/dz$ and integrating by parts, with $D_0=0$ at both ends,
\begin{align}
W_{\rm per}-W_{\rm iso}&=\frac12\int_0^L\frac{dD_0}{dz}\psi\,dz
=-\frac12\int_0^LD_0\frac{d\psi}{dz}\,dz\nonumber\\
&=\frac E2\int_0^L\frac{D_0}{\varepsilon}\,dz=-\frac12\varepsilon_0S_0E ,
\end{align}
where the last step is eq.~\eqref{screened}. The isolated step $S_0$ appears here, not the enlarged one. The value is $-\frac12\times0.01326\times0.16$ eV/nm$^2$ $=-1.06$ meV/nm$^2$.

\subsection{Limits}

For $\varepsilon\to1$ the length $\ell$ vanishes and the rigid result returns. For $\varepsilon\to\infty$ at fixed $S_0$ the slab responds to the added field as a conductor, $\ell\to d$, and the field tends to
\begin{equation}
\frac{S_0}{L-d}=\frac{0.24\ \text{V}}{1.4\ \text{nm}}=1.71\ \text{MV/cm}.
\end{equation}
Within the slab model, and for a given $S_0$, this is an upper bound for every finite positive $\varepsilon$. Holding $S_0$ fixed matters: by eq.~\eqref{screened} a fixed $\rho_f$ inside the slab gives $S_0\propto1/\varepsilon$, and the field would then vanish as $\varepsilon\to\infty$. The bound also covers ions that relax in the field, provided their response is linear and can be absorbed in a positive $\varepsilon$. A soft polar mode that is held stable only by the depolarizing field corresponds to $\varepsilon<0$ and $\ell>d$, and exceeds the bound: $\varepsilon=-9$ gives $\ell=0.67$ nm and 1.8 MV/cm. This holds while $\ell<L$, here for $\varepsilon<-d/(L-d)=-0.43$; closer to zero the mode is unstable in the periodic cell and eq.~\eqref{polar} does not apply. For a real layer the response fixes only $\ell$. The thickness $d$ is a convention and must enclose the polarizable electrons: taking the distance between the outer nuclei, about 0.33 nm, would give $S_0/(L-d)=1.44$ MV/cm, which is no bound on the 1.6 MV/cm that belongs to $\ell=0.5$ nm.

For large $L$,
\begin{equation}
E=\frac{S_0}{L}\left(1+\frac{\ell}{L}+\dots\right),
\end{equation}
so the field falls off slowly. With the layer unchanged, the two models give:
\begin{center}
\begin{tabular}{ccc}
$L$ (nm) & rigid (MV/cm) & polarizable (MV/cm)\\
2.0 & 1.20 & 1.60\\
3.0 & 0.80 & 0.96\\
4.0 & 0.60 & 0.69
\end{tabular}
\end{center}
Doubling the period removes a little over half of the field in the polarizable case. More vacuum is therefore a poor cure, but two uncorrected cells are enough to find $S_0$. Equation \eqref{polar} gives $1/E=(L-\ell)/S_0$, a straight line in $L$. From the first two rows,
\begin{equation}
S_0=\frac{L_2-L_1}{1/E_2-1/E_1}=\frac{1.0\ \text{nm}}{(10.42-6.25)\ \text{nm/V}}=0.24\ \text{V}.
\end{equation}
This holds as long as the response is linear.

\section{Removing the field}

\subsection{A counter-dipole in the vacuum}

Insert in the vacuum a thin dipole sheet that lowers the potential by $C$. The periodicity condition becomes $EL=S-C$. With $S=S_0+\ell E$,
\begin{equation}
E=\frac{S_0-C}{L-\ell}.
\label{counter}
\end{equation}
The field vanishes for $C=S_0$. The vacuum is then flat on each side of the layer, the two levels differ by $S_0$, and the return to the starting value takes place at the sheet.

The isolated step is not known beforehand. A natural procedure lets the layer relax fully at fixed $C$ in each round and then sets $C$ equal to the step found in that round, $C_{n+1}=S_n=S_0+\ell E_n$. Equation \eqref{counter} then gives
\begin{equation}
E_{n+1}=\frac{S_0-(S_0+\ell E_n)}{L-\ell}=-\frac{\ell}{L-\ell}\,E_n .
\end{equation}
This converges when $\ell<L-\ell$, that is for $L>2\ell$, here $L>1.0$ nm. The factor is $-0.5/1.5=-1/3$, and the field runs through $1.60$, $-0.53$, $0.18$ and $-0.06$ MV/cm. The first correction overshoots because it cancels the enlarged step of 0.32 V instead of the isolated one of 0.24 V. A rigid layer has $\ell=0$ and needs one correction. For $L<2\ell$ the plain update diverges, and only a fraction $\alpha$ of each change in $C$ may be taken. Since $S_n-C_n=E_nL$, the factor becomes $1-\alpha L/(L-\ell)$, which converges for $0<\alpha<2(L-\ell)/L$. These criteria belong to this outer loop. If $C$ is instead reset from the current charge at every step of a self-consistency cycle, the vacuum field is zero at every step and the cycle is that of the isolated layer. In the slab model, mixing in a fraction $\beta$ of the new polarization then gives the factor $1-\beta\varepsilon$, in which $L$ does not appear.

\subsection{A mirrored pair}

A second remedy is to put two copies of the layer in the cell, one the mirror image of the other. Their dipoles cancel, so the total step over a period is zero. The isolated potentials of the two layers can then be joined in the vacuum without any added field. They form a periodic solution in which each layer keeps its isolated dipole, even if it polarizes. The vacuum between the layers lies $S_0$ above or below the vacuum outside them, depending on which faces look at each other. The price is a cell with twice the atoms. The argument fails if the densities of the two layers overlap.

\section{Comparison of the estimate and the solution}

The scaling estimate of 1.2 MV/cm coincides with the exact result for a rigid layer: there $f=1$ for any thickness. For the polarizable slab $f=L/(L-\ell)=4/3$, and the estimate is 25\% below the exact 1.6 MV/cm. The alternative guess, with the vacuum width as the length, is the conducting limit and lies 7\% above it. The two guesses bracket the slab result because a dielectric expels part of the added field from its interior: a rigid layer expels none of it, a conductor all of it.

The energy estimate of 1.6 meV/nm$^2$ has twice the magnitude of the rigid result and misses the negative sign. The factor of two is the $\frac12$ in the field energy density, which the estimate left out. The sign comes from the interference between the added field and the layer's own, which turns $+\frac12\varepsilon_0E^2L$ into $-\frac12\varepsilon_0E^2L$.

The statement that a step of 0.24 V in a 20 \AA\ cell produces 0.012 V/\AA\ is therefore correct if 0.24 V is the step of the dipole present in that cell. A rigid layer meets this condition. If 0.24 V is the isolated step of a layer that polarizes, 0.012 V/\AA\ is too low, and the slab considered here has 0.016 V/\AA.

\section{What the model leaves out}

The following sizes use $E=1.6$ MV/cm and rough material values: a work function $\Phi=5$ eV, a band gap $E_g=1.5$ eV, a lattice constant $a=0.33$ nm and an effective mass $m^*$ of half the electron mass $m$.

\emph{Charge transfer.} The potential falls by $0.16\times1.4=0.22$ V across the vacuum. By periodicity this equals the potential difference between the two faces of the layer, which is $Ed/\varepsilon=0.016$ V less than the 0.24 V of the isolated layer, so the spurious field reduces it slightly. It is small beside both the gap and the work function, so no spill of charge from one face to the other is expected. A much larger step or a small gap would call for a new assessment.

\emph{Tunnelling between images.} The density of an electron state is attenuated across the vacuum by roughly
\begin{equation}
\exp\left[-\frac2\hbar\int_0^{L-d}\sqrt{2m(\Phi-eEx)}\,dx\right]=e^{-31.7}\approx2\times10^{-14},
\end{equation}
with the integral done numerically and $x$ measured from the face where the barrier is higher. With the Fermi level at mid-gap the band edges lie at 4.25 and 5.75 eV below the vacuum level, and the factors for them are $2\times10^{-13}$ and $2\times10^{-15}$. The coupling between images follows the amplitude, the square root of these factors, and lies between $10^{-8}$ and $10^{-6}$ eV for these two levels in a one-dimensional well model. The estimates leave out the lowering of the barrier by the image potential, which can raise the factors a few hundred times, and the in-plane momentum, which lowers them by about seven orders of magnitude for states at the zone corner. The images are electronically separate for practical purposes.

\emph{Lateral structure.} A component of the potential with lateral wave number $G$ obeys $\phi_G''=G^2\phi_G$ in the vacuum and decays as $e^{-Gz}$. For a hexagonal lattice the smallest value is $G=4\pi/(\sqrt3a)=22$ nm$^{-1}$. At mid-vacuum, 0.7 nm from the face, the factor is $2\times10^{-7}$. This holds for the primitive cell. For one polar unit in a lateral supercell five times wider, $G$ is five times smaller and the factor is 0.05; for a pair of point charges 0.3 nm apart in such a cell the energy error at $L=2$ nm is about 1\% larger than eq.~\eqref{energy}. In a cell ten times wider than the primitive one, 3.3 nm, the excess is 38\%: the planar result fails once the lateral cell is wider than the period $L$.

\emph{Thermal carriers.} With the Fermi level at mid-gap and one spin-degenerate parabolic band, the electron density at 300 K is
\begin{equation}
n=\frac{m^*k_BT}{\pi\hbar^2}\,e^{-E_g/2k_BT}\approx1\ \text{cm}^{-2}.
\end{equation}
The charge scale of the field is $\varepsilon_0E/e=9\times10^{11}$ cm$^{-2}$, so thermal carriers are negligible. Doping to that density would not remove the field either. In a layer this thin the added carriers occupy one subband and can barely shift along $z$: for an infinite well of width 0.6 nm and this mass they add only about $2\times10^{-5}$ nm to $\ell$. By eq.~\eqref{polar} this alone would raise the vacuum field slightly. The carriers also shift in the layer's own internal field, which is opposite to the dipole and much stronger, and this lowers $S_0$. For two frozen sheets placed symmetrically about the mid-plane, and compensating charge spread evenly through the slab, the lowering is $4$ to $9\times10^{-5}$ V and the vacuum field decreases by 0.02 to 0.04\%. For a frozen dipole close to one face the lowering tends to zero and the net change is an increase of about 0.001\%. The free-electron mass for the motion along $z$ would double these numbers. The position of the compensating charge matters far more: placed on one face it forms a dipole with the carriers that changes $S_0$ by 8 mV and the field by about 3\%, in either direction.

Nonlinear polarizability has not been sized.

\section{Beside real layers and devices}

The slab values are rough ones in the regime of Janus transition-metal dichalcogenide monolayers, which carry different chalcogens on their two faces. The step of 0.24 V is on the low side for this family: calculations for MoSSe give roughly 0.8 V. In the linear model the field grows in proportion, to about 5 MV/cm in the same cell. The drop across the vacuum is then 0.75 V, half the gap assumed above, so the estimates of the neglected effects made for 0.24 V, and the linearity of the response, would have to be examined again.

The field is an artefact for an isolated layer, but the same equations describe a layer between two identical, short-circuited ideal electrodes a distance $L$ apart, since these also impose $\phi(L)=\phi(0)$. A device would have a solid spacer instead of vacuum. If the spacer has permittivity $\varepsilon_s$ and $S_0$ is unchanged, the condition $\int F\,dz=0$ gives the spacer field
\begin{equation}
F_s=\frac{S_0}{(L-d)+d\,\varepsilon_s/\varepsilon}.
\end{equation}
For a low-permittivity spacer with $\varepsilon_s\approx2.5$ this is $0.24/(1.4+0.25)$ V/nm, or about 1.5 MV/cm instead of 1.6. Real electrodes screen over a finite length; a vacuum-equivalent length $\lambda$ at each adds $2\lambda\varepsilon_s$ to the denominator, and $\lambda=0.05$ nm would lower the field to about 1.3 MV/cm. Bonding or charge transfer at the interfaces would change $S_0$ itself, and the field with it.
